# Donor Sheet Density for Gunn Domains and Stable Amplification in GaAs

## Question

In n-type GaAs the electron drift velocity passes through a maximum and then falls as the field rises. A layer of length $L$ and donor density $n$ is biased on the falling part of this curve. How large must the donor sheet density $nL$ be before small charge fluctuations grow into travelling high-field domains? How does this value scale with the bias, and what does the layer do when $nL$ is smaller?

## Answer

### The field equation

The algebra uses atomic units, in which the electron has charge $-1$ and $4\pi\varepsilon_0=1$. Let $F(x,t)$ be the force on an electron, counted positive along its drift from the cathode at $x=0$ to the anode at $x=L$. The electric field is $-F$. Let $\rho$ be the number density of mobile electrons and $\kappa$ the relative permittivity. The charge density is $n-\rho$, so Gauss's law reads $\partial_x(-F)=4\pi(n-\rho)/\kappa$, or

$$\frac{\partial F}{\partial x}=\frac{4\pi}{\kappa}(\rho-n).$$

An excess of electrons makes the force rise towards the anode.

Assume that the drift velocity follows the local force at once, $v=v(F)$, and leave out diffusion for now. Electron number is conserved, $\partial_t\rho+\partial_x(\rho v)=0$. The time derivative of Gauss's law then gives

$$\frac{\partial}{\partial x}\frac{\partial F}{\partial t}=\frac{4\pi}{\kappa}\frac{\partial\rho}{\partial t}=-\frac{4\pi}{\kappa}\frac{\partial(\rho v)}{\partial x}.$$

Hence the sum of particle and displacement currents,

$$J(t)=\rho v+\frac{\kappa}{4\pi}\frac{\partial F}{\partial t},$$

does not depend on $x$. Inserting $\rho=n+(\kappa/4\pi)\partial_xF$ and solving for the time derivative gives one equation for the force:

$$\frac{\partial F}{\partial t}=\frac{4\pi}{\kappa}J-v(F)\left(\frac{4\pi n}{\kappa}+\frac{\partial F}{\partial x}\right).$$

### Relaxation that has changed sign

Take a uniform state $F_0$ with $v_0=v(F_0)$ and $J_0=nv_0$. Set $F=F_0+u$, $J=J_0+\delta J$ and $v\approx v_0+v'u$, where $v'=dv/dF$ at $F_0$. The uniform terms cancel, and the product $v'u\,\partial_xu$ is of second order. What remains is

$$\frac{\partial u}{\partial t}+v_0\frac{\partial u}{\partial x}=\gamma u+\frac{4\pi}{\kappa}\delta J,\qquad \gamma=-\frac{4\pi n v'}{\kappa}.$$

For $v'>0$, $\gamma$ is negative and $1/|\gamma|$ is the ordinary dielectric relaxation time. On the falling branch $v'=-|v'|$, and $\gamma=4\pi n|v'|/\kappa$ is a growth rate.

To see what grows, consider a thin charge layer with a flat $u_L$ behind it and a flat $u_R$ ahead. On both plateaus $\partial_xu=0$, and both feel the same $\delta J$. Subtracting their equations gives

$$\frac{d}{dt}(u_R-u_L)=\gamma(u_R-u_L).$$

By Gauss's law the excess electrons per area in the layer are $\kappa(u_R-u_L)/4\pi$. This charge drifts with $v_0$ and grows as $e^{\gamma t}$, until it reaches the anode after the time $L/v_0$. The number of e-foldings in one transit is

$$G=\frac{\gamma L}{v_0}=\frac{4\pi}{\kappa}\,nL\,\frac{|v'|}{v_0}.$$

Setting growth time equal to transit time, $G=1$, yields Kroemer's estimate

$$(nL)_1=\frac{\kappa}{4\pi}\frac{v_0}{|v'|}.$$

The ratio $F_*=v_0/|v'|$ is a force: the change of $F$ over which the velocity would change by its own size if the slope stayed constant. Removing all mobile electrons from the layer would change $F$ by $4\pi nL/\kappa$ from one end to the other. The estimate therefore says that the donors must be able to change the force by about $F_*$. This is why density and length enter as a product.

### Why one e-folding does not suffice

If $\delta J=0$ and the cathode holds $u(0,t)=0$, the solution is the initial disturbance carried along and amplified, $u(x,t)=e^{\gamma t}u(x-v_0t,0)$, with zero behind the point $x=v_0t$. After one transit nothing is left, however large $G$ is. A lasting instability needs feedback from the anode end to the cathode end. At constant voltage, $\delta J$ provides it: the total current must adjust so that $\int_0^L u\,dx=0$.

To find the limit, let all perturbations vary as $e^{st}$, and define $\xi=x/L$ and

$$q=\frac{(s-\gamma)L}{v_0}=\frac{sL}{v_0}-G,\qquad b_0=\frac{4\pi L}{\kappa v_0}\delta J.$$

Multiplying the linear equation by $L/v_0$ gives $du/d\xi+qu=b_0$. With $u(0)=0$ its solution is $u=b_0(1-e^{-q\xi})/q$. The voltage perturbation, counted as energy per electron, is

$$\delta V=L\int_0^1u\,d\xi=Lb_0\left[\frac1q-\frac{1-e^{-q}}{q^2}\right].$$

Thus the impedance times area is

$$Z=\frac{\delta V}{\delta J}=\frac{4\pi L^2}{\kappa v_0}f(q),\qquad f(q)=\frac{q-1+e^{-q}}{q^2}.$$

At constant voltage a free mode has $\delta V=0$ with $\delta J\neq0$, so $f(q)=0$. The point $q=0$ is not a zero, because the numerator starts with $q^2/2$ and $f(0)=1/2$.

Write $q=a+ib$. The condition $e^{-q}=1-q$ separates into

$$e^{-a}\cos b=1-a,\qquad e^{-a}\sin b=b.$$

For $b=0$ the curve $e^{-a}$ touches its tangent $1-a$ at $a=0$ alone, which has been excluded. Roots come in conjugate pairs, so take $b>0$. The second equation requires $\sin b>0$ and gives $e^{-a}=b/\sin b>1$, hence $a<0$. The first then requires $\cos b>0$. Dividing the two gives $1-a=b\cot b$.

In $0<b<\pi/2$ we have $\tan b>b$, so $b\cot b<1$, whereas $1-a>1$. No root lies there. The remaining intervals are $2\pi k<b<2\pi k+\pi/2$ with $k=1,2,\dots$. Eliminating $a=-\ln(b/\sin b)$, we need a zero of

$$h(b)=b\cot b-1-\ln\frac{b}{\sin b}.$$

It tends to $+\infty$ at the lower end of each interval and is negative at the upper end. Its derivative,

$$h'(b)=\frac{\sin 2b-b}{\sin^2b}-\frac1b,$$

is negative because $b>1$. Each interval thus holds one root. For $k=1$ the numerical solution is $q=-2.0888\pm7.4615\,i$. For $k\ge2$, $e^{-a}>b>4\pi$ gives $a<-\ln4\pi\approx-2.53$, so those modes lie further left.

Since $\mathrm{Re}\,s=(v_0/L)(G+a)$, the uniform state is linearly unstable when

$$G>G_c=2.0888,\qquad (nL)_c=G_c\frac{\kappa}{4\pi}\frac{v_0}{|v'|}.$$

The comparison of times has the right scaling and is low by a factor of about two in this model. At onset the angular frequency is $7.4615\,v_0/L$, so the frequency is $1.19$ times the transit frequency $v_0/L$. A spectral solution of the linear problem, made without using $f$, was tested to give the same leading mode.

### Numbers for a GaAs-like velocity curve

Use the model

$$v(F)=\frac{\mu F+v_sy}{1+y},\qquad y=\left(\frac F{F_s}\right)^4,$$

with round parameters representing GaAs: $\mu=8\times10^7$ Å²/(eV ps), $v_s=1000$ Å/ps, $F_s=4\times10^{-5}$ eV/Å and $\kappa=12.9$, a model input standing for a permittivity of about 13. They give a velocity peak of 2136 Å/ps at $3.56\times10^{-5}$ eV/Å.

Because $dy/dF=4y/F$, the quotient rule gives

$$v'=\frac{(\mu+4v_sy/F)(1+y)-(\mu F+v_sy)\,4y/F}{(1+y)^2}.$$

The terms with $\mu$ add to $\mu(1+y)-4\mu y=\mu(1-3y)$. In the terms with $v_s$ the factor $(1+y)-y$ equals one. So

$$v'=\frac{\mu(1-3y)+4v_sy/F}{(1+y)^2}.$$

At $F_0=5\times10^{-5}$ eV/Å, $y=1.25^4=2.441$. Then $v_0=(4000+2441)/3.441=1872$ Å/ps and $v'=-2.62\times10^7$ Å²/(eV ps). In eV and Å the factor $4\pi/\kappa$ becomes $4\pi\times14.40/12.9=14.03$ eV Å. Therefore

$$(nL)_1=\frac{1872}{14.03\times2.623\times10^7}=5.09\times10^{-6}\ \text{Å}^{-2},$$

and $(nL)_c=2.0888\,(nL)_1=1.06\times10^{-5}$ Å$^{-2}$, or $1.06\times10^{11}$ cm$^{-2}$. Other biases give:

| $F_0$ (eV/Å) | $(nL)_1$ (Å$^{-2}$) | $(nL)_c$ (Å$^{-2}$) |
|---|---|---|
| $5.0\times10^{-5}$ | $5.09\times10^{-6}$ | $1.06\times10^{-5}$ |
| $8.0\times10^{-5}$ | $9.17\times10^{-6}$ | $1.92\times10^{-5}$ |
| $1.2\times10^{-4}$ | $3.18\times10^{-5}$ | $6.64\times10^{-5}$ |
| $1.6\times10^{-4}$ | $8.96\times10^{-5}$ | $1.87\times10^{-4}$ |

In the last row the two values are $9.0\times10^{11}$ and $1.9\times10^{12}$ cm$^{-2}$. A single rule $nL>10^{12}$ cm$^{-2}$ thus matches this model only where the slope is small: on the high-field part of the curve and, as shown below, just above the velocity peak. It is not one boundary for all biases.

The rise at high field follows from the slope. For $y\gg1$, and with $4v_s/F$ small beside $3\mu$, $v'\approx-3\mu/y$ and $v\approx v_s$, so

$$(nL)_c\approx G_c\frac{\kappa v_s}{12\pi\mu}\left(\frac{F_0}{F_s}\right)^4.$$

The fourth power is the exponent chosen in the model $v(F)$; another form of the curve would give another power. Between the last two rows this law predicts a factor $(4/3)^4=3.2$; the table gives 2.8, since the limit is not fully reached. At the other end, near the velocity peak, $|v'|\to0$ and $(nL)_c$ diverges again. Between them lies a minimum of $1.04\times10^{-5}$ Å$^{-2}$ at $5.3\times10^{-5}$ eV/Å.

These results show what the rule is good for. At $nL=10^{-4}$ Å$^{-2}=10^{12}$ cm$^{-2}$ the uniform state is unstable from $3.64\times10^{-5}$ to $1.35\times10^{-4}$ eV/Å, which starts just above the velocity peak. At fixed bias $G$ is proportional to $nL$, so a larger $nL$ keeps this whole range unstable. A smaller one ensures stability at every bias only if it lies below the minimum of $1.04\times10^{-5}$ Å$^{-2}$; above that minimum the bias must be known.

### Beyond small disturbances

Linear growth does not say what the disturbance becomes. One result can be had from the full field equation. In a steady state $\partial_tF=0$, and

$$\frac{dF}{dx}=\frac{4\pi}{\kappa}\left(\frac{J}{v(F)}-n\right),\qquad F(0)=F_0.$$

If $J=nv_0$, the solution is uniform. If $J>nv_0$, the slope is positive wherever $F=F_0$. The force rises at the cathode and cannot come back to $F_0$, because it would have to arrive there with a slope that is not positive. Its mean then exceeds $F_0$, contrary to the fixed voltage. For $J<nv_0$ the same argument gives a mean that is too small. The uniform state is thus the sole steady state of this diffusion-free model, and once it is unstable a generic disturbance has no other steady profile to settle into. The argument uses the first-order equation and fails with diffusion: a heavily doped layer can then settle into a static high-field layer at the anode even far above $G_c$, so instability of the uniform state does not by itself guarantee travelling domains.

The field equation was solved numerically for $L=5\times10^5$ Å (50 µm), starting from a small smooth disturbance. Four runs show both sides of the limit:

| Run | $nL$ (Å$^{-2}$) | $F_0$ (eV/Å) | $G$ | late deviation |
|---|---|---|---|---|
| A | $9.0\times10^{-6}$ | $5.0\times10^{-5}$ | 1.77 | $1\times10^{-8}$ |
| B | $1.3\times10^{-5}$ | $5.0\times10^{-5}$ | 2.56 | 0.54 |
| C | $3.0\times10^{-5}$ | $5.0\times10^{-5}$ | 5.90 | 3.1 |
| D | $3.0\times10^{-5}$ | $1.2\times10^{-4}$ | 0.94 | $8\times10^{-15}$ |

The deviation is the largest $|F/F_0-1|$ found late in the run. In runs B and C its size depends somewhat on the grid; what matters here is that the disturbance persists. In run A the growth time is 151 ps and the transit time 267 ps. The bare comparison would predict domains, yet the disturbance dies out, as $G<G_c$ requires. Runs C and D have the same sheet density, $3\times10^{11}$ cm$^{-2}$. One carries domains and the other is quiet; the bias makes the difference.

In run C the force reaches $2.04\times10^{-4}$ eV/Å, about four times the bias value. The force maximum travels at a median speed of about $0.6$ to $0.7\,v_0$, roughly 1200 to 1300 Å/ps, depending on the smoothing; the grid and sampling interval resolve this speed only in steps of $0.1\,v_0$. The current swings by 0.46 of $nv_0$ from lowest to highest. The largest force and this swing are affected by the smoothing of the grid and should be read as good to about ten per cent. Because mature domains travel at a different speed from small disturbances, the linear onset frequency need not be theirs.

Gauss's law also limits how thin such a domain can be. Since $\rho\ge0$, the force ahead of the maximum can fall no faster than $4\pi n/\kappa$. Over the full length this would be a drop of $14.03\times3\times10^{-5}=4.2\times10^{-4}$ eV/Å. Each $10^{-4}$ eV/Å of fall therefore needs at least $0.24L$, so at this doping a strong domain cannot be a thin sheet. The largest force of run C does not give the width of a domain lying wholly inside the layer. Falling from it to the bias value, by $1.54\times10^{-4}$ eV/Å, would take at least $0.37L$. The force integrated over this stretch would be at least $0.37L\times1.27\times10^{-4}$ eV/Å, which is over nine tenths of the fixed voltage $F_0L$. Where this maximum occurs was not examined; the front may by then be cut off by the anode.

### The stable amplifier

For $0<G<G_c$ the layer is quiet at constant voltage, but its response to a signal still contains the growth of charge in transit. Put $s=i\omega$ and $\theta=\omega L/v_0$, so that $q=i\theta-G$. At zero frequency

$$f(-G)=\frac{e^G-1-G}{G^2}>0.$$

The static resistance is positive although the velocity falls with the force. The cathode holds its force fixed, so extra voltage must come from extra electrons inside the layer, and these require more current.

At the transit frequency $\theta=2\pi$ and $e^{-q}=e^G$. With $A=e^G-1-G$,

$$f=\frac{A+2\pi i}{(2\pi i-G)^2}=\frac{A+2\pi i}{G^2-4\pi^2-4\pi iG}.$$

Multiply above and below by the complex conjugate of the denominator, whose squared modulus is $(G^2+4\pi^2)^2$. The real part is

$$\mathrm{Re}\,f=-\frac{A(4\pi^2-G^2)+8\pi^2G}{(G^2+4\pi^2)^2}.$$

It is negative throughout $0<G<G_c$, since $G_c<2\pi$. For small $G$, $A\approx G^2/2$ is negligible and $\mathrm{Re}\,f\approx-G/2\pi^2$: the negative resistance factor vanishes linearly with $nL$. Without diffusion there is no lower threshold for gain, but there is little gain at small $nL$.

Run A has $G=1.769$ and $A=3.10$. The static factor is $3.10/3.13=0.99$, and the factor at the transit frequency is $-0.139$. The same algebra at $\theta=2\pi m$ gives a negative real part at every harmonic of the transit frequency. In the lowest band the resistance is negative from 0.573 to 1.200 times the transit frequency of $3.74\times10^{-3}$ ps$^{-1}$, that is from $2.1\times10^{-3}$ to $4.5\times10^{-3}$ ps$^{-1}$, or about 2.1 to 4.5 GHz.

If the layer, with impedance $Z$ per unit area as above, ends a line of real impedance $R$ in the same measure, the reflected amplitude is $|Z-R|/|Z+R|$ times the incident one. From

$$|Z-R|^2-|Z+R|^2=-4R\,\mathrm{Re}\,Z$$

it follows that a negative $\mathrm{Re}\,Z$ returns more power than arrives. The circuit must itself be stable: $Z+R$ may have no zero with $\mathrm{Re}\,s>0$. The limit $G_c$ was derived for $R=0$ and does not settle this for other loads.

### Where the estimate fails

Diffusion with coefficient $D$ adds $D\,\partial_x^2u$ to the linear equation. A wave with wavenumber $k$ then loses $Dk^2$ from its growth rate. For a wavelength $L$ the loss per transit is

$$D\left(\frac{2\pi}{L}\right)^2\frac{L}{v_0}=\frac{4\pi^2D}{Lv_0}.$$

At given $D$ and $v_0$ this depends on $L$ alone, not on $nL$, so the product rule breaks down in short layers. The numerical grid acts like a diffusion of about $1.9\times10^6$ Å²/ps at the lower bias. The low-field Einstein value at room temperature, $\mu k_BT\approx8\times10^7\times0.026\approx2\times10^6$ Å²/ps, is of the same size, so the number also serves as a rough physical $D$, held fixed below. With this value the loss is 0.08 e-foldings for the 50 µm layer and 0.8 for a layer ten times shorter. The threshold itself shifts somewhat more, because the critical mode has a complex wavenumber. With $\epsilon=D/(Lv_0)$ the solutions $e^{\lambda\xi}$ obey $\epsilon\lambda^2-\lambda-q=0$. Apart from a thin layer at the anode, constant voltage again requires $\lambda=-q_0$, where $q_0=a+ib$ is the root found above, so $q=q_0+\epsilon q_0^2$ and $G_c$ rises by about $(b^2-a^2)\epsilon\approx51\,\epsilon$. This is 0.10 for the 50 µm layer, small beside 2.09, and about 1.0 for the shorter one.

The cathode matters as well. An ohmic contact supplies electrons at low force, so the steady force varies along the layer and no single $v_0/|v'|$ describes it. Both the factor 2.09 and the dependence on bias found above belong to the uniform state and should not be carried over to such a contact. The local law $v(F)$ also fails when the force changes faster than the electrons can adjust their energy and valley populations. Finally, $G<G_c$ guarantees the decay of small disturbances; whether a large one could survive just below the limit has not been examined here.

For a GaAs-like layer whose cathode keeps the steady force uniform, the answer therefore depends on the bias: about $10^{11}$ cm$^{-2}$ at the most unstable bias, reaching $10^{12}$ cm$^{-2}$ where the velocity falls weakly, and growing without bound as the slope goes to zero. These are limits of linear stability of the uniform state without diffusion; above them a heavily doped real layer may form a static anode layer instead of travelling domains. The values behind these statements are listed in the numerical output.

## Calculated quantities

```
relative permittivity = 12.9
low-field mobility = 8.00e+07 A^2/(eV ps)
saturation velocity = 1000 A/ps
force scale of velocity curve = 4.00e-05 eV/A
layer length = 5.00e+05 A
e^2/(4 pi eps0) = 14.3996 eV A
4 pi e^2/(4 pi eps0 kappa) = 14.027 eV A
force at velocity peak = 3.559e-05 eV/A
peak velocity = 2136 A/ps
rightmost root q = -2.0888 +/- 7.4615 i
critical e-foldings Gc = 2.0888
onset frequency / transit frequency = 1.1875
Bias table: F, v, |dv/dF|, nL at G=1, nL at G=Gc
units: eV/A, A/ps, A^2/(eV ps), 1/A^2, 1/A^2
5.00e-05 1872 2.623e+07 5.088e-06 1.063e-05
8.00e-05 1318 1.024e+07 9.171e-06 1.916e-05
1.20e-04 1105 2.478e+06 3.179e-05 6.641e-05
1.60e-04 1046 8.321e+05 8.961e-05 1.872e-04
F=5.00e-05 eV/A: nL(G=1)=5.09e+10, nL(Gc)=1.06e+11 1/cm^2
F=1.60e-04 eV/A: nL(G=1)=8.96e+11, nL(Gc)=1.87e+12 1/cm^2
lowest nL at Gc = 1.042e-05 1/A^2
force at lowest nL = 5.306e-05 eV/A
reference nL = 1.00e-04 1/A^2 = 1.00e+12 1/cm^2
unstable at reference nL: 3.638e-05 to 1.348e-04 eV/A
Runs: nL (1/A^2), n (1/A^3), F (eV/A), growth time (ps),
transit time (ps), G, largest late relative field deviation
A: 9.00e-06 1.80e-11 5.00e-05 151.0 267.1 1.769 1.08e-08
B: 1.30e-05 2.60e-11 5.00e-05 104.5 267.1 2.555 5.35e-01
C: 3.00e-05 6.00e-11 5.00e-05 45.3 267.1 5.897 3.07e+00
D: 3.00e-05 6.00e-11 1.20e-04 479.5 452.5 0.944 8.22e-15
run C largest force = 2.036e-04 eV/A
run C current swing / (n v) = 0.462
run C median domain speed = 1310 A/ps
charge-layer gain in 0.25 transit: solver = 4.3486
charge-layer gain in 0.25 transit: formula = 4.3675
run A static resistance factor = 0.9893
run A transit-frequency factor = -0.1389
run A amplifier band / transit frequency = 0.573 to 1.200
run A transit frequency = 3.743e-03 1/ps
grid diffusion at F=5e-5 eV/A = 1.87e+06 A^2/ps
```
